# Built-in Field of a Depleted Ferroelectric Capacitor with Unequal Electrodes: test program

```python
# Result under test: a short-circuited, fully depleted film of thickness d between
# metals of work functions W1 (x = 0) and W2 (x = d) has the mean built-in field
#     E_bi = (W2 - W1) / (e d),   pointing from the low to the high work function.
# Fixed donors (density N) tilt the field by +-e N d / (2 eps) but keep its mean.
# Symbols: eps = permittivity of the film, P = fixed polarization along +x,
# V_a = voltage of electrode 1 relative to electrode 2, L = effective screening
# length of an electrode (screening length / relative permittivity of the metal),
# barrier = conduction-band edge above the Fermi level at an electrode.
# SI units inside; energies are held in eV, so they are numerically volts.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

q, eps0, nm = sc.e, sc.epsilon_0, 1e-9
MVm, MVcm, uCcm2 = 1e6, 1e8, 1e-2

# Inputs: round values, rough regime of ferroelectric hafnia films
d = 10 * nm
W1, W2, affinity = 4.5, 5.0, 2.5
eps_r = 30.0
donors = 1e24
P_r = 20 * uCcm2
E_c, E_break = 1.0 * MVcm, 4.0 * MVcm
temperature = 358.0
mass_dos, mass_tunnel = 1.0, 0.2
screen_len, eps_metal = 0.05 * nm, 5.0
dipole_factor = 0.5
V_drive = 2.0

eps = eps0 * eps_r
kT = sc.k * temperature / q
B1, B2 = W1 - affinity, W2 - affinity
Nc = 2 * (2 * np.pi * mass_dos * sc.m_e * sc.k * temperature / sc.h**2) ** 1.5

# Derived formulas
V_bi = W2 - W1
E_bi = V_bi / d
tilt = q * donors * d / (2 * eps)
u_neutral = kT * np.log(Nc / donors)
width1 = np.sqrt(2 * eps * (B1 - u_neutral) / (q * donors))
width2 = np.sqrt(2 * eps * (B2 - u_neutral) / (q * donors))
d_limit = width1 + width2
L = screen_len / eps_metal


def screened_field(P, V_a):
    return (V_a + V_bi - 2 * L * P / eps0) / (d + 2 * L * eps_r)


# Test 1: minimize the energy of charge transfer, with no potential imposed
nodes, weights = np.polynomial.legendre.leggauss(8)
xg, wg = d * (nodes + 1) / 2, weights * d / 2


def charge_by_energy(N, P):
    def energy(s1):
        s2 = -q * N * d - s1
        field_energy = np.sum(wg * (s1 + q * N * xg - P) ** 2) / (2 * eps)
        return field_energy + s1 * W1 + s2 * W2
    return minimize_scalar(energy, bracket=(-0.5, 0.5)).x


for N in (0.0, donors, 20 * donors):
    for P in (-P_r, 0.0, P_r):
        s1 = charge_by_energy(N, P)
        mean = np.sum(wg * (s1 + q * N * xg - P)) / (eps * d)
        assert abs(mean / E_bi - 1) < 1e-4
charge1 = charge_by_energy(donors, 0.0)
charge2 = -q * donors * d - charge1


# Test 2: Poisson-Boltzmann solution with mobile electrons in the film
def band_edge(thickness, points=1501):
    x = np.linspace(0, thickness, points)
    a = (x[1] - x[0]) ** 2 * q / eps
    u = np.full(points, u_neutral)
    u[0], u[-1] = B1, B2
    for _ in range(1000):
        inner = u[1:-1]
        n = Nc * np.exp(-inner / kT)
        band = np.ones((3, points - 2))
        band[1] = -2 - a * n / kT
        rhs = a * (donors - n - n * inner / kT)
        rhs[0] -= B1
        rhs[-1] -= B2
        new = solve_banded((1, 1), band, rhs)
        change = np.max(np.abs(new - inner))
        u[1:-1] = new
        if change < 1e-8:
            break
    else:
        raise RuntimeError("Poisson-Boltzmann iteration did not converge")
    field = np.gradient(u, x, edge_order=2)
    return field, Nc * np.exp(-u / kT)


field_film, n_film = band_edge(d)
assert abs(field_film[0] - (E_bi - tilt)) < 1e-4 * E_bi
assert abs(field_film[-1] - (E_bi + tilt)) < 1e-4 * E_bi
assert n_film.max() / donors < 1e-6
assert band_edge(0.8 * d_limit)[1].max() / donors < 1e-3
assert band_edge(1.2 * d_limit)[1].max() / donors > 0.8
d_thick = 300 * nm
field_thick, n_thick = band_edge(d_thick)
centre_field = field_thick[len(field_thick) // 2]
assert abs(centre_field) < 0.01 * V_bi / d_thick


# Test 3: finite-volume solution of metal / polarized film / metal
def stack_field(P, V_a):
    h = screen_len / 20
    m, f = 240, int(round(d / h))
    total = 2 * m + f
    eps_edge = np.full(total, eps0 * eps_metal)
    eps_edge[m:m + f] = eps
    P_edge = np.zeros(total)
    P_edge[m:m + f] = P
    left, right, film = (np.zeros(total + 1) for _ in range(3))
    left[:m], left[m] = 1, 0.5
    right[m + f + 1:], right[m + f] = 1, 0.5
    film[m + 1:m + f], film[m], film[m + f] = 1, 0.5, 0.5
    phi1, phi2 = V_a + V_bi, 0.0
    g = h * eps0 * eps_metal / screen_len**2
    band = np.zeros((3, total - 1))
    band[0, 1:] = band[2, :-1] = -eps_edge[1:-1] / h
    band[1] = (eps_edge[:-1] + eps_edge[1:]) / h + g * (left + right)[1:-1]
    rhs = (h * q * donors * film + g * (left * phi1 + right * phi2))[1:-1]
    rhs = rhs - np.diff(P_edge)
    rhs[0] += eps_edge[0] * phi1 / h
    rhs[-1] += eps_edge[-1] * phi2 / h
    phi = np.concatenate(([phi1], solve_banded((1, 1), band, rhs), [phi2]))
    return (phi[m] - phi[m + f]) / d


for P in (-P_r, 0.0, P_r):
    for V_a in (0.0, 1.0):
        assert abs(stack_field(P, V_a) - screened_field(P, V_a)) < 1e-3 * E_bi
# The switching loop is centred where the applied voltage cancels V_bi
assert abs(stack_field(P_r, -V_bi) + stack_field(-P_r, -V_bi)) < 1e-4 * E_bi
E_up, E_down = screened_field(P_r, 0.0), screened_field(-P_r, 0.0)
E_fixed_part, E_depol = (E_up + E_down) / 2, (E_up - E_down) / 2


# Test 4: tunnelling exponent 2 * integral of kappa for a linear barrier
def exponent_quad(high, drop):
    def kappa(x):
        barrier = max(high - drop * x / d, 0.0)
        return np.sqrt(2 * mass_tunnel * sc.m_e * q * barrier) / sc.hbar
    return 2 * d * quad(lambda t: kappa(t * d), 0, 1)[0]


def exponent_formula(high, drop):
    low = max(high - drop, 0.0)
    front = 4 * np.sqrt(2 * mass_tunnel * sc.m_e * q) / (3 * sc.hbar * drop / d)
    return front * (high**1.5 - low**1.5)


for drop in (V_bi, V_bi + V_drive):
    assert abs(exponent_quad(B2, drop) / exponent_formula(B2, drop) - 1) < 1e-5

E_add, E_oppose = (V_drive + V_bi) / d, (-V_drive + V_bi) / d

print("INPUTS (round, rough hafnia regime)")
print(f"film thickness: {d/nm:.1f} nm")
print(f"work functions W1, W2: {W1:.2f}, {W2:.2f} eV")
print(f"electron affinity: {affinity:.2f} eV")
print(f"relative permittivity of film: {eps_r:.0f}")
print(f"donor density: {donors/1e6:.1e} cm^-3")
print(f"polarization: {P_r/uCcm2:.1f} uC/cm2")
print(f"coercive, breakdown field: {E_c/MVcm:.1f}, {E_break/MVcm:.1f} MV/cm")
print(f"temperature of use: {temperature:.0f} K")
print(f"density-of-states, tunnelling mass: {mass_dos:.1f}, {mass_tunnel:.1f} m_e")
print(f"metal screening length: {screen_len/nm:.3f} nm")
print(f"metal relative permittivity: {eps_metal:.1f}")
print("MAIN RESULT")
print(f"built-in voltage: {V_bi:.3f} V")
print(f"built-in field: {E_bi/MVm:.2f} MV/m = {E_bi/MVcm:.3f} MV/cm")
print("CHARGES AT SHORT CIRCUIT, P = 0")
print(f"electrode 1: {charge1/uCcm2:.3f} uC/cm2")
print(f"electrode 2: {charge2/uCcm2:.3f} uC/cm2")
print(f"donors in film: {q*donors*d/uCcm2:.3f} uC/cm2")
print("FIXED AND MOBILE CHARGE")
print(f"field tilt e N d/(2 eps): {tilt/MVm:.2f} MV/m")
print(f"field at electrode 1: {field_film[0]/MVm:.2f} MV/m")
print(f"field at electrode 2: {field_film[-1]/MVm:.2f} MV/m")
print(f"barriers B1, B2: {B1:.2f}, {B2:.2f} eV")
print(f"effective density of states Nc: {Nc/1e6:.2e} cm^-3")
print(f"neutral band-edge height u_n: {u_neutral:.3f} eV")
print(f"largest electron/donor density ratio: {n_film.max()/donors:.1e}")
print(f"depletion widths w1, w2: {width1/nm:.1f}, {width2/nm:.1f} nm")
print(f"thickness limit of full depletion: {d_limit/nm:.1f} nm")
print(f"{d_thick/nm:.0f} nm film, mean field: {V_bi/d_thick/MVm:.3f} MV/m")
print(f"{d_thick/nm:.0f} nm film, |centre field|: {abs(centre_field)/MVm:.1e} MV/m")
print("IMPRINT")
print(f"coercive voltages without V_bi: {E_c*d:.2f}, {-E_c*d:.2f} V")
print(f"coercive voltages with V_bi: {E_c*d-V_bi:.2f}, {-E_c*d-V_bi:.2f} V")
print("IMPERFECT ELECTRODES")
print(f"effective screening length L: {L/nm:.3f} nm")
print(f"mean field for +P: {E_up/MVm:.1f} MV/m")
print(f"mean field for -P: {E_down/MVm:.1f} MV/m")
print(f"part independent of P: {E_fixed_part/MVm:.1f} MV/m")
print(f"part reversing with P (for +P): {E_depol/MVm:.1f} MV/m")
print(f"share of work function difference passed on: {dipole_factor:.2f}")
print(f"built-in field with that share: {dipole_factor*E_bi/MVm:.1f} MV/m")
print("TUNNELLING AND BREAKDOWN")
print(f"tunnelling exponent, short circuit: {exponent_quad(B2, V_bi):.1f}")
print(f"drive voltage: {V_drive:.1f} V")
print(f"tunnelling exponent, +drive: {exponent_quad(B2, V_bi+V_drive):.1f}")
print(f"field at +drive: {E_add/MVcm:.2f} MV/cm")
print(f"field at -drive: {E_oppose/MVcm:.2f} MV/cm")
print(f"+drive field / breakdown field: {E_add/E_break:.3f}")
print("checks complete")
```

Printed output:

```
INPUTS (round, rough hafnia regime)
film thickness: 10.0 nm
work functions W1, W2: 4.50, 5.00 eV
electron affinity: 2.50 eV
relative permittivity of film: 30
donor density: 1.0e+18 cm^-3
polarization: 20.0 uC/cm2
coercive, breakdown field: 1.0, 4.0 MV/cm
temperature of use: 358 K
density-of-states, tunnelling mass: 1.0, 0.2 m_e
metal screening length: 0.050 nm
metal relative permittivity: 5.0
MAIN RESULT
built-in voltage: 0.500 V
built-in field: 50.00 MV/m = 0.500 MV/cm
CHARGES AT SHORT CIRCUIT, P = 0
electrode 1: 1.248 uC/cm2
electrode 2: -1.408 uC/cm2
donors in film: 0.160 uC/cm2
FIXED AND MOBILE CHARGE
field tilt e N d/(2 eps): 3.02 MV/m
field at electrode 1: 46.98 MV/m
field at electrode 2: 53.02 MV/m
barriers B1, B2: 2.00, 2.50 eV
effective density of states Nc: 3.27e+19 cm^-3
neutral band-edge height u_n: 0.108 eV
largest electron/donor density ratio: 2.3e-27
depletion widths w1, w2: 79.2, 89.1 nm
thickness limit of full depletion: 168.3 nm
300 nm film, mean field: 1.667 MV/m
300 nm film, |centre field|: 3.9e-04 MV/m
IMPRINT
coercive voltages without V_bi: 1.00, -1.00 V
coercive voltages with V_bi: 0.50, -1.50 V
IMPERFECT ELECTRODES
effective screening length L: 0.010 nm
mean field for +P: 4.6 MV/m
mean field for -P: 89.8 MV/m
part independent of P: 47.2 MV/m
part reversing with P (for +P): -42.6 MV/m
share of work function difference passed on: 0.50
built-in field with that share: 25.0 MV/m
TUNNELLING AND BREAKDOWN
tunnelling exponent, short circuit: 68.7
drive voltage: 2.0 V
tunnelling exponent, +drive: 48.3
field at +drive: 2.50 MV/cm
field at -drive: -1.50 MV/cm
+drive field / breakdown field: 0.625
checks complete
```
